# Supercell size for a shallow donor in GaAs: a numerical check

```python
"""Result under test: a cubic GaAs supercell of edge L = 10 a_eff holds
N = 8 (L/a)^3 atoms, close to fifty million, where
  a_eff = (eps/m) a0   effective Bohr radius of a hydrogenic shallow donor,
  eps = static relative permittivity, m = band mass in electron masses,
  a = cubic lattice constant, a0 = Bohr radius.
The binding energy is m/(2 eps^2) hartree. The program also computes
the spread of the donor level in the cell's inscribed sphere, which is larger
than the spread in the cube itself, and sizes some neglected effects.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc

# Rough typical inputs for GaAs
eps, mass, lattice_nm = 12.9, 0.067, 0.565
eps_cold, gap_eV, phonon_meV = 12.5, 1.5, 36.0
local_potential_eV, mott_constant = 5.0, 0.25
width = 10.0                                  # cell edge in units of a_eff

bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_meV = sc.physical_constants["Hartree energy in eV"][0] * 1e3


def radial_states(radius, wall, m=1.0, permittivity=1.0, size=24):
    """s states in a sphere, Legendre basis; wall is 'zero' or 'flat'.

    Returns energies (hartree) and the mean radius of the lowest state."""
    t, w = np.polynomial.legendre.leggauss(2 * size + 10)
    r, w = radius * (t + 1) / 2, w * radius / 2
    f = np.polynomial.legendre.legvander(t, size - 1)
    df = np.column_stack([
        np.polynomial.legendre.Legendre.basis(k).deriv()(t)
        for k in range(size)]) * 2 / radius
    if wall == "zero":
        factor = (1 - r / radius)[:, None]
        df = df * factor - f / radius
        f = f * factor
    overlap = f.T @ (f * (w * r**2)[:, None])
    ham = df.T @ (df * (w * r**2)[:, None]) / (2 * m)
    ham -= f.T @ (f * (w * r)[:, None]) / permittivity
    energy, vec = eigh(ham, overlap)
    psi = f @ vec[:, 0]
    return energy, np.sum(w * r**3 * psi**2)


# --- Effective Bohr radius and binding energy from the envelope equation
a_eff = eps / mass                            # bohr
binding = mass / (2 * eps**2)                 # hartree
levels, mean_r = radial_states(25 * a_eff, "zero", mass, eps, 40)
levels_small, _ = radial_states(25 * a_eff, "zero", mass, eps, 30)
assert abs(-levels[0] / binding - 1) < 1e-7
assert abs(mean_r / (1.5 * a_eff) - 1) < 1e-7
basis_shift = abs(levels[0] - levels_small[0]) * hartree_meV
assert basis_shift < 1e-4

# --- Charge outside a sphere and outside a cube (lengths in a_eff)
def outside_sphere(s):
    return np.exp(-2 * s) * (1 + 2 * s + 2 * s**2)


def outside_cube(edge):
    """Average of outside_sphere over directions to the six faces."""
    t, w = np.polynomial.legendre.leggauss(40)
    u, v = np.meshgrid(t, t)
    stretch = np.sqrt(1 + u**2 + v**2)
    values = outside_sphere(edge / 2 * stretch) / stretch**3
    return 6 / (4 * np.pi) * np.sum(np.outer(w, w) * values)


tail = quad(lambda r: 4 * r**2 * np.exp(-2 * r), width / 2, 60,
            epsabs=1e-13)[0]
assert abs(tail - outside_sphere(width / 2)) < 1e-9
for edge in (6.0, width):
    t, w = np.polynomial.legendre.leggauss(60)
    x, w = edge / 4 * (t + 1), w * edge / 4
    r = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x**2)
    inside = 8 * np.einsum("i,j,k,ijk", w, w, w, np.exp(-2 * r) / np.pi,
                           optimize=True)
    assert abs(1 - inside - outside_cube(edge)) < 1e-6

# --- Spread of the donor level between zero and flat walls, in a sphere
# The inscribed sphere overstates the spread in the cubic cell, more than
# threefold at the chosen edge.
# Exact checks: the hydrogen 2s function has its node at 2 bohr and
# zero slope at 4 bohr, both with energy -1/8 hartree.
assert abs(radial_states(2.0, "zero")[0][0] + 0.125) < 1e-9
assert abs(radial_states(4.0, "flat")[0][1] + 0.125) < 1e-9


def level_spread(edge):
    """Spread over binding energy, using the inscribed sphere."""
    top = radial_states(edge / 2, "zero")[0][0]
    bottom = radial_states(edge / 2, "flat")[0][0]
    return (top - bottom) / 0.5


assert level_spread(width) < 0.05 < level_spread(8.0)
edge_5pc = brentq(lambda s: level_spread(s) - 0.05, 8.0, width)

# --- Atoms in a block of n^3 cubic cells, enumerated from primitive vectors
primitive = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])   # quarter of a
for n in range(1, 6):
    ijk = np.array(list(itertools.product(range(-n, 2 * n + 1), repeat=3)))
    sites = ijk @ primitive
    atoms = np.vstack([sites, sites + 1])
    count = np.sum(np.all((atoms >= 0) & (atoms < 4 * n), axis=1))
    assert count == 8 * n**3


def atom_count(edge, permittivity=eps):
    edge_nm = edge * permittivity / mass * bohr_nm
    return 8 * (edge_nm / lattice_nm)**3


a_eff_nm = a_eff * bohr_nm
L_nm = width * a_eff_nm
N = atom_count(width)
n_cells = round(L_nm / lattice_nm)
N_whole = 8 * n_cells**3
assert 4e7 < N < 6e7 and 4e7 < N_whole < 6e7

# --- Image energy of a charged donor in a uniform background (Ewald sum)
def madelung(split):
    grid = np.array([p for p in itertools.product(range(-6, 7), repeat=3)
                     if any(p)])
    d = np.sqrt(np.sum(grid**2, axis=1))
    g2 = (2 * np.pi * d)**2
    return -(np.sum(erfc(split * d) / d)
             + 4 * np.pi * np.sum(np.exp(-g2 / (4 * split**2)) / g2)
             - 2 * split / np.sqrt(np.pi) - np.pi / split**2)


alpha = madelung(2.0)
assert abs(alpha - madelung(2.7)) < 1e-9
image_meV = alpha / (2 * eps * width * a_eff) * hartree_meV

# --- Thermal ionization at one donor per cell
binding_meV = binding * hartree_meV
donors = 1 / (L_nm * 1e-9)**3                 # per m^3


def ionized_fraction(T):
    kT = sc.k * T
    m_kg = mass * sc.m_e
    band = 2 * (m_kg * kT / (2 * np.pi * sc.hbar**2))**1.5
    # x = y^2 removes the square root from the density-of-states integral
    integral = quad(lambda y: 2 * y**2 * np.exp(-y**2), 0, 10)[0]
    direct = (np.sqrt(2) * (m_kg * kT)**1.5
              / (np.pi**2 * sc.hbar**3) * integral)
    assert abs(direct / band - 1) < 1e-7
    depth = binding_meV * 1e-3 * sc.e / kT
    K = band / 2 * np.exp(-depth)
    fraction = 2 / (1 + np.sqrt(1 + 4 * donors / K))
    # Independent road: Fermi level from charge neutrality
    mu = brentq(lambda q: band / donors * np.exp(q)
                - 1 / (1 + 2 * np.exp(q + depth)), -60, 5, xtol=1e-12)
    assert abs(band / donors * np.exp(mu) / fraction - 1) < 1e-6
    return fraction


ionized = {T: ionized_fraction(T) for T in (4.2, 77.0, 300.0)}
assert ionized[4.2] < 0.01 and ionized[300.0] > 0.9

# --- Other neglected effects
primitive_volume = lattice_nm**3 / 4
in_one_cell = primitive_volume / (np.pi * a_eff_nm**3)
central_meV = in_one_cell * local_potential_eV * 1e3
mott_cm3 = (mott_constant / (a_eff_nm * 1e-7))**3
donors_cm3 = donors * 1e-6
assert donors_cm3 < mott_cm3

print(f"static relative permittivity (rough): {eps}")
print(f"band mass (rough): {mass} electron masses")
print(f"lattice constant (rough): {lattice_nm} nm")
print(f"Bohr radius: {bohr_nm:.5f} nm")
print(f"effective Bohr radius: {a_eff:.1f} bohr")
print(f"effective Bohr radius: {a_eff_nm:.2f} nm")
print(f"binding energy, formula: {binding_meV:.3f} meV")
print(f"binding energy, numerical: {-levels[0] * hartree_meV:.3f} meV")
print(f"shift from 30 to 40 basis functions: {basis_shift:.1e} meV")
print(f"mean radius, numerical: {mean_r * bohr_nm:.2f} nm")
print(f"cell edge: {L_nm:.1f} nm")
print(f"cell volume: {L_nm**3:.3e} nm^3")
print(f"atom density: {8 / lattice_nm**3:.2f} per nm^3")
print(f"edge over lattice constant: {L_nm / lattice_nm:.2f}")
print(f"atoms in cell: {N / 1e6:.1f} million")
print(f"nearest whole number of lattice constants: {n_cells}")
print(f"atoms in that commensurate cell: {N_whole}")
print(f"charge outside inscribed sphere: {100 * tail:.3f} %")
print("edge/a_eff, charge outside cube %, inscribed-sphere level spread %, million atoms:")
for edge in (4.0, 6.0, 8.0, 10.0, 12.0):
    print(f"  {edge:4.0f} {100 * outside_cube(edge):9.4f}"
          f" {100 * level_spread(edge):9.3f} {atom_count(edge) / 1e6:7.1f}")
print(f"level spread in inscribed sphere of chosen cell: {level_spread(width)*binding_meV:.3f} meV")
print(f"cube edge for 5 % level spread in inscribed sphere: {edge_5pc:.2f} a_eff")
print(f"atoms in cube at 5 % level spread in inscribed sphere: {atom_count(edge_5pc) / 1e6:.1f} million")
print(f"edge of a 512-atom cubic cell: {4 * lattice_nm:.2f} nm")
print(f"that edge over a_eff: {4 * lattice_nm / a_eff_nm:.3f}")
print(f"Madelung constant of the charged cubic cell: {alpha:.4f}")
print(f"charged-cell image energy, magnitude: {image_meV:.2f} meV")
print(f"image energy over binding energy: {image_meV / binding_meV:.3f}")
print(f"cold permittivity (rough): {eps_cold}")
print(f"atoms with it: {atom_count(width, eps_cold) / 1e6:.1f} million")
print(f"band gap (rough): {gap_eV} eV")
print(f"binding energy over gap: {binding_meV / (gap_eV * 1e3):.4f}")
print(f"optical phonon energy (rough): {phonon_meV} meV")
print(f"binding over phonon energy: {binding_meV / phonon_meV:.3f}")
print(f"charge in the donor's primitive cell, taking the peak density throughout: {in_one_cell:.2e}")
print(f"assumed central-cell potential: {local_potential_eV} eV")
print(f"central-cell shift for it, first-order estimate: {central_meV:.3f} meV")
print(f"donor density, one per cell: {donors_cm3:.2e} cm^-3")
print(f"Mott criterion constant (rough): {mott_constant}")
print(f"Mott density: {mott_cm3:.2e} cm^-3")
for T, fraction in ionized.items():
    print(f"thermal energy at {T} K: {sc.k * T / sc.e * 1e3:.3f} meV;"
          f" ionized donors: {100 * fraction:.3g} %")
print("done: every assertion held")
```

It prints:

```
static relative permittivity (rough): 12.9
band mass (rough): 0.067 electron masses
lattice constant (rough): 0.565 nm
Bohr radius: 0.05292 nm
effective Bohr radius: 192.5 bohr
effective Bohr radius: 10.19 nm
binding energy, formula: 5.478 meV
binding energy, numerical: 5.478 meV
shift from 30 to 40 basis functions: 3.6e-14 meV
mean radius, numerical: 15.28 nm
cell edge: 101.9 nm
cell volume: 1.058e+06 nm^3
atom density: 44.36 per nm^3
edge over lattice constant: 180.33
atoms in cell: 46.9 million
nearest whole number of lattice constants: 180
atoms in that commensurate cell: 46656000
charge outside inscribed sphere: 0.277 %
edge/a_eff, charge outside cube %, inscribed-sphere level spread %, million atoms:
     4   14.4176   140.901     3.0
     6    2.8252    37.046    10.1
     8    0.4930     9.207    24.0
    10    0.0811     1.948    46.9
    12    0.0129     0.372    81.1
level spread in inscribed sphere of chosen cell: 0.107 meV
cube edge for 5 % level spread in inscribed sphere: 8.81 a_eff
atoms in cube at 5 % level spread in inscribed sphere: 32.1 million
edge of a 512-atom cubic cell: 2.26 nm
that edge over a_eff: 0.222
Madelung constant of the charged cubic cell: 2.8373
charged-cell image energy, magnitude: 1.55 meV
image energy over binding energy: 0.284
cold permittivity (rough): 12.5
atoms with it: 42.7 million
band gap (rough): 1.5 eV
binding energy over gap: 0.0037
optical phonon energy (rough): 36.0 meV
binding over phonon energy: 0.152
charge in the donor's primitive cell, taking the peak density throughout: 1.36e-05
assumed central-cell potential: 5.0 eV
central-cell shift for it, first-order estimate: 0.068 meV
donor density, one per cell: 9.45e+14 cm^-3
Mott criterion constant (rough): 0.25
Mott density: 1.48e+16 cm^-3
thermal energy at 4.2 K: 0.362 meV; ionized donors: 0.0319 %
thermal energy at 77.0 K: 6.635 meV; ionized donors: 93.4 %
thermal energy at 300.0 K: 25.852 meV; ionized donors: 99.5 %
done: every assertion held
```
